# Choosing Bins, Rows and Windows for Slanted-Edge MTF of Image Sensors: verification in Python

```python
"""Slanted-edge MTF: result under test.
Binning an edge image in bins of width b and taking a central difference
multiplies the MTF by D = sinc(b nu) sinc(2 b nu). Dividing by D restores it.
A slope error delta over N rows multiplies the phase-averaged complex spectrum
by about sinc(N nu delta). One image also has alias errors that vary with edge
phase; only their first-order term is compared with a formula.
Noise adds power sigma_M^2 and, through the fitted slope, a relative loss beta
of the phase-averaged complex spectrum. Where the MTF is small, the alias power
from the slope error can outweigh this loss in the magnitude.
Lengths: pixels; nu: cycles/pixel along a row; sinc(z) = sin(pi z)/(pi z).
Synthetic images are made from an edge profile computed as a Fourier integral;
the integral is checked by pixel integration for the case without a lens.
"""
import numpy as np
from scipy.interpolate import CubicSpline
from scipy.special import ndtr
from scipy.stats import rice

PITCH_UM, SPREAD_UM, F_NUMBER, WAVE_NM = 3.5, 0.8, 4.0, 550.0
BRIGHT, DARK, READ = 8000.0, 800.0, 3.0
ROWS, COLS, WINDOW, Q = 80, 64, 48, 4
SLOPE = 7 / 80
COS = 1 / np.sqrt(1 + SLOPE**2)
B, K = 1 / Q, WINDOW * Q
SPREAD = SPREAD_UM / PITCH_UM
CUTOFF = PITCH_UM / (WAVE_NM * 1e-3 * F_NUMBER)
NU = np.array([0.25, 0.50, 0.75, 0.90])
NYQ = 1
D = np.sinc(B * NU) * np.sinc(2 * B * NU)


def lens(f, cutoff=CUTOFF):
    s = np.clip(np.abs(f) / cutoff, 0, 1)
    return 2 / np.pi * (np.arccos(s) - s * np.sqrt(1 - s * s))


def sensor(nu):
    blur = np.exp(-2 * (np.pi * SPREAD * nu / COS)**2)
    return blur * np.sinc(nu) * np.sinc(nu * SLOPE)


def system(nu):
    return lens(nu / COS) * sensor(nu)


def edge_from_mtf(mtf, nu_max, u):
    z, w = np.polynomial.legendre.leggauss(500)
    nu, w = nu_max * (z + 1) / 2, nu_max * w / 2
    return 0.5 + np.sin(2 * np.pi * np.outer(u, nu)) @ (w * mtf(nu) / (np.pi * nu))


# Edge profile without lens: Fourier integral against pixel-area integration
z40, w40 = np.polynomial.legendre.leggauss(40)
px, py = np.meshgrid(z40 / 2, z40 / 2)
u_test = np.array([-0.7, -0.2, 0.1, 0.6])
area = np.array([np.sum(np.outer(w40, w40) / 4
                        * ndtr((u + px - SLOPE * py) * COS / SPREAD)) for u in u_test])
assert np.max(np.abs(area - edge_from_mtf(sensor, 4.0, u_test))) < 1e-6


def pupil_overlap(f, defocus_um=0.0):
    """Circular-pupil MTF with defocus, by integration over the overlap."""
    s = f / CUTOFF
    z, w = np.polynomial.legendre.leggauss(120)
    x, w = (1 - s) * (z + 1) / 2, (1 - s) * w / 2
    waves = defocus_um / (8 * F_NUMBER**2) / (WAVE_NM * 1e-3)
    height = np.sqrt(1 - (x + s)**2)
    return 4 / np.pi * np.sum(w * height * np.cos(8 * np.pi * waves * s * x))


for f in (0.25, 0.5, 0.9):
    assert abs(pupil_overlap(f) - lens(f)) < 1e-4

u_grid = np.linspace(-42, 42, 4201)
PROFILE = CubicSpline(u_grid, edge_from_mtf(system, CUTOFF * COS, u_grid))
rows = np.arange(ROWS) - (ROWS - 1) / 2
cols = np.arange(COLS) - COLS // 2
X, Y = np.meshgrid(cols.astype(float), rows)
positions = (np.arange(1, K - 1) - K // 2) * B
KERNEL = np.exp(-2j * np.pi * np.outer(NU, positions))


def edge_image(x0, bend=0.0):
    return PROFILE(X - x0 - SLOPE * Y - bend)


def estimate(image, slope, centre):
    """Complex spectrum after correction for bin and derivative width."""
    index = np.floor((X - centre - slope * Y) / B + 0.5).astype(int) + K // 2
    ok = (index >= 0) & (index < K)
    count = np.bincount(index[ok], minlength=K)
    esf = np.bincount(index[ok], weights=image[ok], minlength=K) / count
    lsf = (esf[2:] - esf[:-2]) / 2
    return KERNEL @ lsf / lsf.sum() / D


def fit_edge(image):
    step = np.diff(image, axis=1)
    centroid = step @ (cols[:-1] + 0.5) / step.sum(axis=1)
    return rows @ centroid / (rows @ rows), centroid.mean()


# Noise-free images over evenly spaced edge phases
phases = (np.arange(202) + 0.123) / 202 - 1
clean_images = [edge_image(x) for x in phases]
true_angle = np.array([estimate(im, SLOPE, x) for im, x in zip(clean_images, phases)])
base = true_angle.mean(axis=0).real
tail_slope = 4 / (np.pi * CUTOFF * COS)
tau = tail_slope / (np.pi**2 * (WINDOW / 2 - B))
assert np.max(np.abs(base * (1 - tau) - system(NU))) < 5e-4
tau_measured = base[0] / system(NU[0]) - 1
assert abs(tau_measured / tau - 1) < 0.15

# Deliberate half-degree error: phase average and spread
angle = np.arctan(SLOPE)
wrong = np.tan(angle + np.deg2rad(0.5))
delta = wrong - SLOPE
half = np.array([estimate(im, wrong, x) for im, x in zip(clean_images, phases)])
loss_measured = half.mean(axis=0).real / base
loss_formula = np.sinc(ROWS * NU * delta)
assert np.max(np.abs(loss_measured[:2] - loss_formula[:2])) < 0.015

# First-order alias, isolated by its dependence on edge phase
small = 0.02 * SLOPE
alias_runs = np.array([estimate(im, SLOPE + small, x)
                       for im, x in zip(clean_images, phases)])
alias_measured = np.mean(alias_runs[:, NYQ] * np.exp(-2j * np.pi * phases))
v = NU[NYQ]
count_part = (np.sinc(ROWS * (SLOPE + small)) * np.sinc(B) * np.sinc(B * (v - 1))
              * np.sinc(ROWS * (v - 1) * small) / np.sinc(B * v))
alias_formula = (v / (v - 1) * system(v - 1)
                 * (np.sinc(ROWS * (v * small + SLOPE)) - count_part))
assert abs(alias_measured - alias_formula) < 0.10 * abs(alias_formula)

# Noise predictions
contrast = BRIGHT - DARK
variance = (BRIGHT + DARK) / 2 + READ**2
relative_noise = np.sqrt(variance) / contrast
sigma_c = relative_noise * np.sqrt(COLS * (COLS - 2) / 2)
slope_std = sigma_c / np.sqrt(rows @ rows)
beta = 2 * (np.pi * NU * sigma_c)**2 / ROWS
noise_power = (Q * relative_noise**2 / ROWS
               * ((K - 4) * np.sin(2 * np.pi * NU * B)**2 + 1) / D**2)

rng = np.random.default_rng(2718)


def expose(clean):
    return rng.poisson(DARK + contrast * clean) + rng.normal(0, READ, clean.shape)


TRIALS = 2000
ideal, known, fitted_clean, fitted, slopes = [], [], [], [], []
for _ in range(TRIALS):
    x0 = rng.uniform(-1, 0)
    clean = edge_image(x0)
    noisy = expose(clean)
    slope, centre = fit_edge(noisy)
    slopes.append(slope)
    ideal.append(estimate(clean, SLOPE, x0))
    known.append(estimate(noisy, SLOPE, x0))
    fitted_clean.append(estimate(clean, slope, centre))
    fitted.append(estimate(noisy, slope, centre))
ideal, known, fitted_clean, fitted = map(np.array, (ideal, known, fitted_clean, fitted))

slope_std_measured = np.std(slopes)
assert abs(slope_std_measured / slope_std - 1) < 0.08
power_measured = np.mean(np.abs(known - ideal)**2, axis=0)
assert np.all(np.abs(power_measured / noise_power - 1) < 0.10)
beta_measured = 1 - np.mean(np.abs(fitted_clean), axis=0) / np.mean(np.abs(ideal), axis=0)
assert abs(beta_measured[NYQ] / beta[NYQ] - 1) < 0.20
# Same noise in fit and spectrum: paired difference isolates the slope effect
paired = np.mean(np.abs(fitted[:, NYQ])**2 - np.abs(known[:, NYQ])**2)
paired_formula = -2 * beta[NYQ] * base[NYQ]**2
assert abs(paired / paired_formula - 1) < 0.25
# Magnitude bias near the MTF zero, and removal of noise power
scale = np.sqrt(noise_power / 2)
rice_mean = rice.mean(base / scale, scale=scale)
magnitude = np.abs(known[:, 3])
assert abs(magnitude.mean() - rice_mean[3]) < 5 * magnitude.std() / np.sqrt(TRIALS)
power_error = np.mean(magnitude**2) - noise_power[3] - base[3]**2
assert abs(power_error) < 5 * np.std(magnitude**2) / np.sqrt(TRIALS)
small_bias = noise_power[NYQ] / (4 * base[NYQ])
assert abs((rice_mean[NYQ] - base[NYQ]) / small_bias - 1) < 0.05


def correct(power):
    return np.sqrt(np.maximum(power - noise_power, 0)) * (1 - tau) / (1 - beta)


ensemble = correct(np.mean(np.abs(fitted)**2, axis=0))
assert np.all(np.abs(ensemble[:3] - system(NU[:3])) < 0.006)

# One measurement
one = expose(edge_image(-0.4))
one_slope, one_centre = fit_edge(one)
one_raw = np.abs(estimate(one, one_slope, one_centre))
one_system = correct(one_raw**2)
lens_nu = lens(NU / COS)

# Neglected effects, all at the pixel Nyquist frequency
f_nyq = NU[NYQ] / COS
defocus = pupil_overlap(f_nyq, 10.0) / pupil_overlap(f_nyq) - 1
colour = [lens(f_nyq, CUTOFF * WAVE_NM / w) / lens(f_nyq) - 1 for w in (500, 600)]
bent = 0.2 * (4 * rows[:, None]**2 / ROWS**2 - 1 / 3)
curved = np.mean([abs(estimate(edge_image(x, bent), SLOPE, x)[NYQ])
                  for x in phases[::5]]) / base[NYQ] - 1
nonlinear = np.mean([abs(estimate(im + 0.02 * im * (1 - im), SLOPE, x)[NYQ])
                     for im, x in zip(clean_images[::5], phases[::5])]) / base[NYQ] - 1
gain_variance = 0.01**2 * (BRIGHT**2 + DARK**2) / 2
noise_growth = np.sqrt(1 + gain_variance / variance) - 1

print(f"Pitch {PITCH_UM} um; carrier spread {SPREAD_UM} um; lens f/{F_NUMBER:g}; {WAVE_NM:g} nm")
print(f"Bright {BRIGHT:g}, dark {DARK:g}, read noise {READ:g} electrons")
print(f"Rows {ROWS}, columns {COLS}, window {WINDOW} pixels, bins per pixel {Q}")
print(f"Edge slope {SLOPE:.4f}; angle {np.rad2deg(angle):.4f} degrees")
print(f"Normal-frequency scale 1/cos(angle): {1/COS:.5f}")
print(f"Lens cutoff: {CUTOFF:.4f} cycles/pixel = {1000*CUTOFF/PITCH_UM:.1f} cycles/mm")
print(f"Row Nyquist frequency: {500/PITCH_UM:.1f} cycles/mm")
print("nu (cycles/pixel), D, lens MTF, sensor MTF, system MTF:")
for i, nu in enumerate(NU):
    print(f"  {nu:.2f}  {D[i]:.4f}  {lens_nu[i]:.4f}  {sensor(nu):.4f}  {system(nu):.4f}")
print(f"Noise-free Nyquist MTF before / after division by D: "
      f"{base[NYQ]*D[NYQ]:.4f} / {base[NYQ]:.4f}")
print(f"Window tail area: formula {100*tau:.3f} %, measured rise {100*tau_measured:.3f} %")
print(f"0.5 degree error: slope error {delta:.5f}, smear {ROWS*delta:.3f} pixels")
print(f"  Nyquist factor: formula {loss_formula[NYQ]:.4f}, measured {loss_measured[NYQ]:.4f}")
print(f"  single-image MTF range over edge phase: {np.abs(half[:,NYQ]).min():.4f}"
      f" to {np.abs(half[:,NYQ]).max():.4f}")
print(f"2 % slope error, Nyquist alias: formula {alias_formula:.6f}, "
      f"measured {alias_measured.real:.6f} (real part)")
print(f"Mean pixel noise {np.sqrt(variance):.2f} electrons; noise/contrast {relative_noise:.5f}")
print(f"Row centroid noise: {sigma_c:.4f} pixels")
print(f"Slope scatter: formula {slope_std:.6f}, measured {slope_std_measured:.6f}")
print(f"Angle scatter: {np.rad2deg(slope_std*COS**2):.4f} degrees")
print(f"Nyquist loss from fitted angle: formula {100*beta[NYQ]:.3f} %, "
      f"measured {100*beta_measured[NYQ]:.3f} %")
print(f"Paired power change at Nyquist: formula {paired_formula:.6f}, measured {paired:.6f}")
print("nu, rms spectral noise: formula, measured:")
for i, nu in enumerate(NU):
    print(f"  {nu:.2f}  {np.sqrt(noise_power[i]):.5f}  {np.sqrt(power_measured[i]):.5f}")
print(f"Nyquist magnitude bias from noise: {small_bias:.6f}")
print(f"At nu=0.90: noise-free {base[3]:.4f}, mean magnitude predicted {rice_mean[3]:.4f}, "
      f"measured {magnitude.mean():.4f}")
print(f"One image: fitted angle {np.rad2deg(np.arctan(one_slope)):.4f} degrees")
print("nu, one-image raw MTF, corrected system, corrected sensor, ensemble system:")
for i, nu in enumerate(NU[:3]):
    print(f"  {nu:.2f}  {one_raw[i]:.4f}  {one_system[i]:.4f}  "
          f"{one_system[i]/lens_nu[i]:.4f}  {ensemble[i]:.4f}")
print(f"Number of noisy images in ensemble: {TRIALS}")
print("Neglected effects at Nyquist (relative MTF change):")
print(f"  lens defocus of 10 um: {100*defocus:.2f} %")
print(f"  lens at 500 nm / 600 nm: {100*colour[0]:.2f} % / {100*colour[1]:.2f} %")
print(f"  edge sag of 0.2 pixel: {100*curved:.2f} %")
print(f"  quadratic response coefficient 0.02: {100*nonlinear:.2f} %")
print(f"Pixel gain variation of 1 %: noise rises by {100*noise_growth:.1f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
Pitch 3.5 um; carrier spread 0.8 um; lens f/4; 550 nm
Bright 8000, dark 800, read noise 3 electrons
Rows 80, columns 64, window 48 pixels, bins per pixel 4
Edge slope 0.0875; angle 5.0006 degrees
Normal-frequency scale 1/cos(angle): 1.00382
Lens cutoff: 1.5909 cycles/pixel = 454.5 cycles/mm
Row Nyquist frequency: 142.9 cycles/mm
nu (cycles/pixel), D, lens MTF, sensor MTF, system MTF:
  0.25  0.9682  0.8000  0.8430  0.6744
  0.50  0.8774  0.6051  0.4894  0.2961
  0.75  0.7396  0.4208  0.1661  0.0699
  0.90  0.6419  0.3180  0.0466  0.0148
Noise-free Nyquist MTF before / after division by D: 0.2607 / 0.2971
Window tail area: formula 0.343 %, measured rise 0.338 %
0.5 degree error: slope error 0.00880, smear 0.704 pixels
  Nyquist factor: formula 0.8083, measured 0.8090
  single-image MTF range over edge phase: 0.2305 to 0.2494
2 % slope error, Nyquist alias: formula -0.002112, measured -0.002209 (real part)
Mean pixel noise 66.40 electrons; noise/contrast 0.00922
Row centroid noise: 0.4108 pixels
Slope scatter: formula 0.001989, measured 0.002004
Angle scatter: 0.1131 degrees
Nyquist loss from fitted angle: formula 1.041 %, measured 1.023 %
Paired power change at Nyquist: formula -0.001838, measured -0.001803
nu, rms spectral noise: formula, measured:
  0.25  0.01138  0.01146
  0.50  0.02291  0.02309
  0.75  0.03543  0.03559
  0.90  0.04362  0.04436
Nyquist magnitude bias from noise: 0.000442
At nu=0.90: noise-free 0.0149, mean magnitude predicted 0.0409, measured 0.0416
One image: fitted angle 5.1413 degrees
nu, one-image raw MTF, corrected system, corrected sensor, ensemble system:
  0.25  0.6839  0.6832  0.8540  0.6742
  0.50  0.2540  0.2548  0.4211  0.2961
  0.75  0.0570  0.0456  0.1084  0.0714
Number of noisy images in ensemble: 2000
Neglected effects at Nyquist (relative MTF change):
  lens defocus of 10 um: -7.00 %
  lens at 500 nm / 600 nm: 5.75 % / -5.70 %
  edge sag of 0.2 pixel: -1.73 %
  quadratic response coefficient 0.02: 0.02 %
Pixel gain variation of 1 %: noise rises by 31.6 %
ALL CHECKS PASSED
```
